# Normal-Incidence Polar Kerr Amplitude of a Magnetised Half-Space: a numerical check

```python
"""Polar Kerr effect of a magnetised half-space at normal incidence.

Result under test, to first order in the magnetisation:
    Phi = E_y/E_x (reflected, x-polarised input) = -g/(sqrt(eps)*(eps-1))
eps : diagonal permittivity;  g = eps_xy = -eps_yx : magnetic part
Fields vary as exp(-i omega t); light travels along +z from vacuum.
The reference side integrates Maxwell's equations for the tangential fields
(Ex, Ey, Hx, Hy), H scaled by the vacuum impedance, with a permittivity
tensor that has no elements coupling z to x or y.
It uses neither circular modes nor Fresnel formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, schur


def tensor(eps, g=0.0, s=0.0):
    """Permittivity with antisymmetric part g and symmetric part s."""
    return np.array([[eps, g + s, 0], [-g + s, eps, 0], [0, 0, eps]],
                    dtype=complex)


def generator(e, q=0.0, m=0.0):
    """Matrix D in d(fields)/dz = i k0 D fields; q = sin(incidence angle),
    m = mu_xy = -mu_yx."""
    return np.array([[0, 0, -m, 1 - q**2 / e[2, 2]],
                     [0, 0, -1, -m],
                     [-e[1, 0], q**2 - e[1, 1], 0, 0],
                     [e[0, 0], e[0, 1], 0, 0]], dtype=complex)


def kerr(substrate, layers=(), k0=1.0, angle=0.0, m=0.0, incident="p"):
    """Cross-polarised over direct reflected amplitude.
    layers: (tensor, thickness) from the top down; m acts in the substrate."""
    q, c = np.sin(angle), np.cos(angle)
    _, vectors, count = schur(generator(substrate, q, m), output="complex",
                              sort=lambda x: x.real + x.imag > 0)
    assert count == 2
    fields = vectors[:, :2]
    for e, thickness in reversed(layers):
        fields = expm(-1j * k0 * thickness * generator(e, q)) @ fields
    reflected = np.array([[c, 0], [0, 1], [0, c], [-1, 0]], dtype=complex)
    source = [c, 0, 0, 1] if incident == "p" else [0, 1, -c, 0]
    amp = np.linalg.solve(np.hstack([fields, -reflected]),
                          np.array(source, dtype=complex))[2:]
    return amp[1] / amp[0] if incident == "p" else amp[0] / amp[1]


def kerr_exact(eps, g):
    n_plus, n_minus = np.sqrt(eps + 1j * g), np.sqrt(eps - 1j * g)
    return 1j * (n_plus - n_minus) / (n_plus * n_minus - 1)


def kerr_first(eps, g):
    return -g / (np.sqrt(eps) * (eps - 1))


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


# Random absorbing media: exact form, slope at g = 0, and next order
rng = np.random.default_rng(4)
worst_exact = worst_slope = 0.0
for _ in range(60):
    e_r = complex(rng.uniform(-10, 10), rng.uniform(2, 20))
    g_r = complex(rng.uniform(0.2, 1), rng.uniform(-1, 1))
    ref = kerr(tensor(e_r, g_r))
    worst_exact = max(worst_exact, abs(kerr_exact(e_r, g_r) / ref - 1))
    h = 1e-4 * g_r
    slope = (kerr(tensor(e_r, h)) - kerr(tensor(e_r, -h))) / 2e-4
    worst_slope = max(worst_slope, abs(kerr_first(e_r, g_r) / slope - 1))
    ratio = 0.03 * np.exp(1j * rng.uniform(0, 2 * np.pi))
    g_s = ratio * e_r
    excess = kerr(tensor(e_r, g_s)) / kerr_first(e_r, g_s) - 1
    # neglected next term is smaller by about ratio**2, i.e. 1e-3
    assert close(excess, -ratio**2 * (5*e_r - 1) / (8*(e_r - 1)), 2e-2)
assert worst_exact < 1e-9
assert worst_slope < 1e-6

# Breakdown where the ordinary reflection nearly vanishes
eps_bad, g_bad = 1 + 0.001j, 0.1j
bad_ref = kerr(tensor(eps_bad, g_bad))
bad_first = kerr_first(eps_bad, g_bad)
assert close(kerr_exact(eps_bad, g_bad), bad_ref, 1e-8)
assert abs(bad_first) > 3 * abs(bad_ref)

# Worked example: rough parameters in the regime of an iron film
wavelength = 633.0                                  # nm
eps, g = -3 + 19j, 0.7 - 0.1j
k0 = 2 * np.pi / wavelength                         # 1/nm
omega = 2 * np.pi * const.c / (wavelength * 1e-9)   # rad/s
photon = const.hbar * omega / const.e               # eV
n = np.sqrt(eps)
n_p, n_m = np.sqrt(eps + 1j*g), np.sqrt(eps - 1j*g)
r_p, r_m = (1 - n_p) / (1 + n_p), (1 - n_m) / (1 + n_m)
magnetic = tensor(eps, g)
phi = kerr(magnetic)
phi1 = kerr_first(eps, g)
assert close(1j * (r_p - r_m) / (r_p + r_m), phi, 1e-9)
assert close(phi1, phi, 1e-2)

# Polarisation ellipse from the real field sampled over one cycle
phase = np.linspace(0, 2*np.pi, 720, endpoint=False)
trace = np.real(np.array([[1], [phi]]) * np.exp(-1j * phase))
power, axes = np.linalg.eigh(trace @ trace.T / phase.size)
azimuth = np.arctan(axes[1, 1] / axes[0, 1])
axis_ratio = np.sqrt(power[0] / power[1])
assert close(azimuth, phi.real, 1e-3)
assert close(axis_ratio, abs(phi.imag), 1e-3)

# Depth law: magnetised top layer on equal but unmagnetised material
depth = 1 / (2 * k0 * n.imag)
fractions = []
for d in (5.0, 10.0, 20.0, 40.0):
    part = kerr(tensor(eps), [(magnetic, d)], k0) / phi
    assert close(part, 1 - np.exp(2j * n * k0 * d), 5e-3)
    fractions.append((d, abs(part)))

# In-plane anisotropy and its removal by reversing the magnetisation
s = 0.01
phi_up, phi_down = kerr(tensor(eps, g, s)), kerr(tensor(eps, -g, s))
assert close((phi_up + phi_down) / 2, s / (n * (eps - 1)), 1e-2)
assert close((phi_up - phi_down) / 2, phi, 1e-3)

# Optical permeability from the linearised precession equation
field_m, field_0 = 2.0, 1.0                         # T
gamma = const.e / const.m_e                         # rad/(s T), g-factor 2
w_m, w_0 = gamma * field_m / omega, gamma * field_0 / omega
mu_xy = np.linalg.solve(np.array([[-1j, w_0], [-w_0, -1j]]),
                        np.array([w_m, 0]))[0]
assert close(mu_xy, 1j * w_m, 1e-3)
phi_mu = kerr(magnetic, m=mu_xy)
assert close(phi_mu - phi, mu_xy * n / (eps - 1), 1e-2)


def magnons(temperature):
    """Thermal magnon number for a quadratic dispersion, arbitrary units."""
    return quad(lambda k: k**2 / np.expm1(k**2 / temperature),
                0, 12 * np.sqrt(temperature))[0]


loss_300 = 0.02                                     # rough, for iron
growth = magnons(320.0) / magnons(300.0)
assert close(growth, (320.0 / 300.0)**1.5, 1e-6)
thermal = loss_300 * (growth - 1) / (1 - loss_300)

film, oxide, angle = 100.0, 2.0, np.radians(5.0)
eps_glass, eps_oxide = 2.25, 5.0
effects = [
    ("first-order formula instead of exact", phi1),
    ("100 nm film on glass", kerr(tensor(eps_glass), [(magnetic, film)], k0)),
    ("2 nm oxide on top", kerr(magnetic, [(tensor(eps_oxide), oxide)], k0)),
    ("5 degree incidence, p", kerr(magnetic, angle=angle)),
    ("5 degree incidence, s", -kerr(magnetic, angle=angle, incident="s")),
    ("in-plane anisotropy, one reading", phi_up),
    ("optical permeability", phi_mu)]


def show(label, value, digits=4, unit=""):
    if isinstance(value, (complex, np.complexfloating)):
        text = f"{value.real:.{digits}f} {value.imag:+.{digits}f}i"
    else:
        text = f"{value:.{digits}f}"
    print(f"{label}: {text} {unit}".rstrip())


print("INPUTS (rough, regime of iron)")
show("wavelength", wavelength, 0, "nm")
show("photon energy", photon, 3, "eV")
show("eps", eps, 1)
show("eps_xy", g, 1)
print("KERR RESPONSE")
show("sqrt(eps)", n)
show("eps - 1", eps - 1, 1)
show("sqrt(eps)(eps-1)", n * (eps - 1), 3)
show("n+", n_p)
show("n-", n_m)
show("r+", r_p, 5)
show("r-", r_m, 5)
show("reflectance without magnetisation", abs((1-n)/(1+n))**2, 3)
show("Phi exact", 1e3 * phi, 4, "mrad")
show("Phi first order", 1e3 * phi1, 4, "mrad")
show("|Phi| exact", 1e3 * abs(phi), 4, "mrad")
show("|Phi| first order", 1e3 * abs(phi1), 4, "mrad")
show("|Phi| first order", np.degrees(abs(phi1)), 4, "degree")
show("rotation from sampled ellipse", 1e3 * azimuth, 4, "mrad")
show("axis ratio from sampled ellipse", 1e3 * axis_ratio, 4, "x 1e-3")
print("DEPTH")
show("information depth 1/(2 k0 Im n)", depth, 2, "nm")
for d, part in fractions:
    show(f"|signal fraction|, top {d:.0f} nm magnetised", part, 3)
print("NEGLECTED EFFECTS: complex change |dPhi/Phi|; change of |Phi|")
print(f"inputs: eps glass {eps_glass}, eps oxide {eps_oxide}, "
      f"symmetric eps_xy {s}")
print(f"inputs: mu0*M {field_m} T, internal field {field_0} T, "
      f"magnetisation loss at 300 K {loss_300}")
show("|mu_xy|", 1e4 * abs(mu_xy), 3, "x 1e-4")
for label, value in effects:
    print(f"{label}: {100*abs(value/phi - 1):.3f} %; "
          f"{100*(abs(value/phi) - 1):+.3f} %")
show("signal loss on warming 300 K to 320 K", 100 * thermal, 3, "%")
print("TESTS")
print(f"worst relative error, exact form, 60 media: {worst_exact:.1e}")
print(f"worst relative error, slope, 60 media: {worst_slope:.1e}")
show("near eps = 1 (eps = 1+0.001i, eps_xy = 0.1i): |Phi| solver",
     abs(bad_ref), 2)
show("same case: |Phi| first order", abs(bad_first), 2)
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough, regime of iron)
wavelength: 633 nm
photon energy: 1.959 eV
eps: -3.0 +19.0i
eps_xy: 0.7 -0.1i
KERR RESPONSE
sqrt(eps): 2.8492 +3.3343i
eps - 1: -4.0 +19.0i
sqrt(eps)(eps-1): -74.749 +40.797i
n+: 2.9165 +3.3773i
n-: 2.7804 +3.2910i
r+: -0.70712 -0.25255i
r-: -0.69903 -0.26200i
reflectance without magnetisation: 0.561
Phi exact: 7.7847 +2.9053i mrad
Phi first order: 7.7780 +2.9073i mrad
|Phi| exact: 8.3091 mrad
|Phi| first order: 8.3036 mrad
|Phi| first order: 0.4758 degree
rotation from sampled ellipse: 7.7846 mrad
axis ratio from sampled ellipse: 2.9052 x 1e-3
DEPTH
information depth 1/(2 k0 Im n): 15.11 nm
|signal fraction|, top 5 nm magnetised: 0.369
|signal fraction|, top 10 nm magnetised: 0.628
|signal fraction|, top 20 nm magnetised: 0.918
|signal fraction|, top 40 nm magnetised: 1.046
NEGLECTED EFFECTS: complex change |dPhi/Phi|; change of |Phi|
inputs: eps glass 2.25, eps oxide 5.0, symmetric eps_xy 0.01
inputs: mu0*M 2.0 T, internal field 1.0 T, magnetisation loss at 300 K 0.02
|mu_xy|: 1.182 x 1e-4
first-order formula instead of exact: 0.084 %; -0.067 %
100 nm film on glass: 1.560 %; +1.174 %
2 nm oxide on top: 3.786 %; +3.055 %
5 degree incidence, p: 0.188 %; +0.110 %
5 degree incidence, s: 0.162 %; -0.116 %
in-plane anisotropy, one reading: 1.414 %; -1.400 %
optical permeability: 0.321 %; +0.307 %
signal loss on warming 300 K to 320 K: 0.207 %
TESTS
worst relative error, exact form, 60 media: 1.1e-13
worst relative error, slope, 60 media: 9.7e-10
near eps = 1 (eps = 1+0.001i, eps_xy = 0.1i): |Phi| solver: 19.59
same case: |Phi| first order: 100.00
finished without a failed check
```
